# Impingement of Growing Crystals: Random Nuclei Versus a Square Array: a program that tests the result

```python
# Result under test: Avrami's law X = 1 - exp(-x) belongs to randomly placed
# nuclei. Equal discs on a square array cover exactly X = x until they touch.
#   r = disc radius, a = array pitch, N = nuclei per area, u = r/a
#   x = N*pi*r^2 = extended coverage (overlaps counted repeatedly)
#   X = true covered fraction, E = exposed fraction of all disc perimeters
# Tests use a = 1 and N = 1; the worked example uses nm, s, K and eV.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)
pi = np.pi


def random_coverage(u):
    return 1 - np.exp(-pi * u**2)


def square_coverage(u):
    """Derived formula for the square array, all radii."""
    if u <= 0.5:
        return pi * u**2
    if u >= np.sqrt(0.5):
        return 1.0
    theta = np.arccos(0.5 / u)
    return pi * u**2 - 4 * (u**2 * theta - 0.5 * np.sqrt(u**2 - 0.25))


def square_exposed(u):
    return 1.0 if u <= 0.5 else 1 - 4 * np.arccos(0.5 / u) / pi


def line_coverage(semi_x, semi_y, lines=100001):
    """Union of discs or ellipses on the unit square array, line by line."""
    y = (np.arange(lines) + 0.5) / lines
    half = np.zeros(lines)
    for row in range(-1, 3):
        inside = np.maximum(0, 1 - ((y - row) / semi_y)**2)
        half = np.maximum(half, semi_x * np.sqrt(inside))
    return np.mean(np.minimum(1, 2 * half))


# --- Square array: coverage, ordering and exposed perimeter ---------------
for u in (0.1, 0.3, 0.45, 0.5, 0.55, 0.62, 0.7, np.sqrt(0.5)):
    assert abs(line_coverage(u, u) - square_coverage(u)) < 1e-6
for u in np.linspace(0.02, 1.0, 60):
    assert line_coverage(u, u, 20001) > random_coverage(u)
assert line_coverage(0.7, 0.7) < 1 - 1e-5

angles = 2 * pi * (np.arange(200000) + 0.5) / 200000
for u in (0.4, 0.55, 0.65):
    rim = u * np.column_stack((np.cos(angles), np.sin(angles)))
    free = np.ones(len(rim), dtype=bool)
    for i in (-1, 0, 1):
        for j in (-1, 0, 1):
            if (i, j) != (0, 0):
                free &= np.hypot(rim[:, 0] - i, rim[:, 1] - j) > u
    assert abs(free.mean() - square_exposed(u)) < 1e-4
    d = 1e-3
    slope = (line_coverage(u + d, u + d) - line_coverage(u - d, u - d))
    slope /= pi * ((u + d)**2 - (u - d)**2)
    assert abs(slope - square_exposed(u)) < 1e-3


# --- Random nuclei and random pairs, simulated in a periodic box ----------
def simulate(radii, trials, pair_spacing=None, box=100.0):
    covered = np.zeros(len(radii))
    exposed = np.zeros(len(radii))
    for _ in range(trials):
        if pair_spacing is None:
            sites = rng.random((rng.poisson(box**2), 2)) * box
        else:
            first = rng.random((rng.poisson(box**2 / 2), 2)) * box
            phi = 2 * pi * rng.random(len(first))
            shift = np.column_stack((np.cos(phi), np.sin(phi)))
            second = np.mod(first + pair_spacing * shift, box)
            sites = np.vstack((first, second))
        tree = cKDTree(sites, boxsize=box)
        nearest = tree.query(rng.random((40000, 2)) * box)[0]
        for k, u in enumerate(radii):
            covered[k] += np.mean(nearest <= u) / trials
            if pair_spacing is None:
                phi = 2 * pi * rng.random(len(sites))
                rim = sites + u * np.column_stack((np.cos(phi), np.sin(phi)))
                gap = tree.query(np.mod(rim, box))[0]
                exposed[k] += np.mean(gap >= u * (1 - 1e-9)) / trials
    return covered, exposed


test_radii = (0.3, 0.5, 0.7)
sim_cover, sim_exposed = simulate(test_radii, 25)
for u, cover, free in zip(test_radii, sim_cover, sim_exposed):
    # tolerances are several standard errors of the simulation
    assert abs(cover - random_coverage(u)) < 0.004
    assert abs(free - (1 - cover)) < 0.008
    assert cover < pi * u**2

pair_gap, u_touch = 0.2, 0.5
lens = (2 * u_touch**2 * np.arccos(pair_gap / (2 * u_touch))
        - 0.5 * pair_gap * np.sqrt(4 * u_touch**2 - pair_gap**2))
pair_coverage = 1 - np.exp(-0.5 * (2 * pi * u_touch**2 - lens))
pair_sim = simulate((u_touch,), 20, pair_spacing=pair_gap)[0][0]
assert abs(pair_sim - pair_coverage) < 0.008
assert pair_sim < random_coverage(u_touch) - 0.05


# --- Local Avrami exponent of the array before contact --------------------
def array_exponent(x):
    return 2 * x / ((1 - x) * -np.log(1 - x))


for u in (0.1, 0.3, 0.45, 0.498):
    d = 1e-3
    low, high = line_coverage(u - d, u - d), line_coverage(u + d, u + d)
    measured = np.log(np.log(1 - high) / np.log(1 - low))
    measured /= np.log((u + d) / (u - d))
    assert abs(measured - array_exponent(pi * u**2)) < 0.01


# --- Stray nuclei born at random during growth ----------------------------
def periodic_distance(p, q, box):
    delta = np.abs(p - q)
    delta = np.minimum(delta, box - delta)
    return np.sqrt(delta[..., 0]**2 + delta[..., 1]**2)


def simulate_strays(rate, end, box=20, trials=30):
    """Growth speed 1; nuclei born inside existing crystal are removed."""
    uncovered = 0.0
    for _ in range(trials):
        count = rng.poisson(rate * end * box**2)
        births = np.sort(rng.random(count) * end)
        places = rng.random((count, 2)) * box
        alive = np.zeros(count, dtype=bool)
        for k in range(count):
            off = places[k] - np.round(places[k])
            if np.hypot(off[0], off[1]) <= births[k]:
                continue
            old = np.flatnonzero(alive[:k])
            dist = periodic_distance(places[old], places[k], box)
            alive[k] = not np.any(dist <= births[k] - births[old])
        pts = rng.random((4000, 2)) * box
        off = pts - np.round(pts)
        pts = pts[np.hypot(off[:, 0], off[:, 1]) > end]
        dist = periodic_distance(pts[:, None, :], places[alive][None], box)
        hit = np.any(dist <= end - births[alive], axis=1)
        uncovered += np.sum(~hit) / 4000 / trials
    return 1 - uncovered


test_rate = 0.3 * 3 / (pi * 0.5**3)
stray_formula = 1 - (1 - square_coverage(0.5)) * np.exp(
    -pi * test_rate * 0.5**3 / 3)
stray_sim = simulate_strays(test_rate, 0.5)
assert abs(stray_sim - stray_formula) < 0.006

# --- Worked example: seeded amorphous Ga2O3 film, round chosen values -----
pitch, thickness, speed, temperature = 1000.0, 50.0, 1.0, 900.0
contact_time = pitch / 2 / speed
finish_time = pitch / np.sqrt(2) / speed
x_touch = pi / 4
random_touch = random_coverage(0.5)
half_array = brentq(lambda u: square_coverage(u) - 0.5, 0.1, 0.6)
half_random = brentq(lambda u: random_coverage(u) - 0.5, 0.1, 0.9)
late_random = brentq(lambda u: random_coverage(u) - 0.99, 0.5, 2)
best = minimize_scalar(lambda u: random_coverage(u) - square_coverage(u),
                       bounds=(0.3, 0.7), method="bounded",
                       options={"xatol": 1e-9})
assert abs(square_exposed(best.x) - np.exp(-pi * best.x**2)) < 1e-4
density_factor = -np.log(1 - x_touch) / x_touch

# Dome-shaped growth from the lower interface, averaged over the height
heights = (np.arange(40) + 0.5) / 40 * thickness / pitch
dome = np.mean([line_coverage(np.sqrt(0.25 - z**2), np.sqrt(0.25 - z**2),
                              20001) for z in heights])
dome_formula = pi * (0.25 - (thickness / pitch)**2 / 3)
assert abs(dome - dome_formula) < 1e-5

# Stray nucleation, rate per square micrometre and second
stray_rate = 1e-4
stray_exponent = pi * stray_rate * 1e-6 * speed**2 * contact_time**3 / 3
stray_touch = 1 - (1 - x_touch) * np.exp(-stray_exponent)

# Aligned ellipses of the same area as the touching discs
aspect = 1.2
long_axis, short_axis = 0.5 * np.sqrt(aspect), 0.5 / np.sqrt(aspect)
tip = np.arccos(0.5 / long_axis)
ellipse_cover = x_touch - 2 * long_axis * short_axis * (
    tip - np.sin(tip) * np.cos(tip))
assert abs(ellipse_cover - line_coverage(long_axis, short_axis)) < 1e-6

# Misplaced seeds and unequal starting times: first possible contact
misplacement, start_spread = 20.0, 30.0
safe_radius = pitch / 2 - misplacement - speed * start_spread


def smallest_gap(mean_radius, pairs=200000):
    ends = []
    for _ in range(2):
        dist = misplacement * np.sqrt(rng.random(pairs))
        phi = 2 * pi * rng.random(pairs)
        grown = mean_radius + speed * start_spread * rng.uniform(-1, 1, pairs)
        ends.append((dist * np.cos(phi), dist * np.sin(phi), grown))
    (x1, y1, r1), (x2, y2, r2) = ends
    return np.min(np.hypot(pitch + x2 - x1, y2 - y1) - r1 - r2)


assert smallest_gap(safe_radius) >= 0
assert smallest_gap(pitch / 2) < 0

missing = 0.02
thickness_ratio = 0.9
volume_fraction = thickness_ratio * x_touch / (
    thickness_ratio * x_touch + 1 - x_touch)
barrier, temperature_error = 2.0, 5.0
k_ev = constants.k / constants.e
speed_ratio = np.exp(barrier / k_ev * (
    1 / temperature - 1 / (temperature + temperature_error)))

print("INPUTS (round chosen values)")
print(f"pitch {pitch:.0f} nm, film thickness {thickness:.0f} nm")
print(f"growth speed {speed:.1f} nm/s at {temperature:.0f} K")
print(f"nucleus density {1e6 / pitch**2:.2f} per um^2")
print("COVERAGE: time s, radius nm, extended x, array X, random X")
for time in (100, 200, 300, 400, 500, 600, 700):
    u = speed * time / pitch
    print(f"{time:4d} {speed * time:6.0f} {pi * u**2:8.4f} "
          f"{square_coverage(u):8.4f} {random_coverage(u):8.4f}")
print(f"contact time {contact_time:.0f} s")
print(f"array X minus random X at contact {x_touch - random_touch:.4f}")
print(f"array complete at {finish_time:.1f} s, "
      f"random X then {random_coverage(np.sqrt(0.5)):.4f}")
print(f"half covered: array {half_array * pitch / speed:.1f} s, "
      f"random {half_random * pitch / speed:.1f} s")
print(f"random film 99% covered at {late_random * pitch / speed:.0f} s")
print(f"largest excess {-best.fun:.4f} at {best.x * pitch / speed:.1f} s")
print("EXPOSED PERIMETER FRACTION E")
print(f"at 500 nm: array {square_exposed(0.5):.4f}, "
      f"array 1-X {1 - x_touch:.4f}")
print(f"at 500 nm: random simulated E {sim_exposed[1]:.3f}, "
      f"simulated 1-X {1 - sim_cover[1]:.3f}")
print(f"at 600 nm: array E {square_exposed(0.6):.4f}, "
      f"array 1-X {1 - square_coverage(0.6):.4f}")
print("PAIRED NUCLEI, same total density, radius 500 nm")
print(f"pair spacing {pair_gap * pitch:.0f} nm: X formula "
      f"{pair_coverage:.4f}, simulated {pair_sim:.3f}")
print("AVRAMI ANALYSIS APPLIED TO THE ARRAY")
for time in (100, 300, 400, 500):
    x_now = pi * (speed * time / pitch)**2
    print(f"local exponent at {time} s: {array_exponent(x_now):.3f}")
print(f"inferred/true nucleus density at contact {density_factor:.3f}")
print("NEGLECTED EFFECTS at 500 s (ideal array X "
      f"{x_touch:.4f})")
print(f"dome-shaped growth: volume fraction {dome:.4f}")
print(f"stray nuclei {stray_rate:.0e} per um^2 s: exponent "
      f"{stray_exponent:.4f}, X {stray_touch:.4f}")
print(f"stray test, exponent 0.3: formula {stray_formula:.4f}, "
      f"simulated {stray_sim:.3f}")
print(f"aligned ellipses, axis ratio {aspect:.1f}: X {ellipse_cover:.4f}")
print(f"seeds off by up to {misplacement:.0f} nm, starts by up to "
      f"{start_spread:.0f} s: no contact below mean radius "
      f"{safe_radius:.0f} nm")
print(f"{100 * missing:.0f}% seeds missing: X {(1 - missing) * x_touch:.4f}")
print(f"crystal/amorphous thickness {thickness_ratio:.2f}: "
      f"crystal volume fraction {volume_fraction:.4f}")
print(f"{temperature_error:.0f} K hotter, barrier {barrier:.1f} eV: "
      f"speed x {speed_ratio:.3f}, contact at "
      f"{contact_time / speed_ratio:.0f} s")
print("every check passed")
```

Printed output:

```
INPUTS (round chosen values)
pitch 1000 nm, film thickness 50 nm
growth speed 1.0 nm/s at 900 K
nucleus density 1.00 per um^2
COVERAGE: time s, radius nm, extended x, array X, random X
 100    100   0.0314   0.0314   0.0309
 200    200   0.1257   0.1257   0.1181
 300    300   0.2827   0.2827   0.2463
 400    400   0.5027   0.5027   0.3951
 500    500   0.7854   0.7854   0.5441
 600    600   1.1310   0.9509   0.6773
 700    700   1.5394   0.9998   0.7855
contact time 500 s
array X minus random X at contact 0.2413
array complete at 707.1 s, random X then 0.7921
half covered: array 398.9 s, random 469.7 s
random film 99% covered at 1211 s
largest excess 0.2775 at 570.7 s
EXPOSED PERIMETER FRACTION E
at 500 nm: array 1.0000, array 1-X 0.2146
at 500 nm: random simulated E 0.456, simulated 1-X 0.456
at 600 nm: array E 0.2543, array 1-X 0.0491
PAIRED NUCLEI, same total density, radius 500 nm
pair spacing 200 nm: X formula 0.3886, simulated 0.390
AVRAMI ANALYSIS APPLIED TO THE ARRAY
local exponent at 100 s: 2.032
local exponent at 300 s: 2.372
local exponent at 400 s: 2.894
local exponent at 500 s: 4.756
inferred/true nucleus density at contact 1.959
NEGLECTED EFFECTS at 500 s (ideal array X 0.7854)
dome-shaped growth: volume fraction 0.7828
stray nuclei 1e-04 per um^2 s: exponent 0.0131, X 0.7882
stray test, exponent 0.3: formula 0.8410, simulated 0.840
aligned ellipses, axis ratio 1.2: X 0.7615
seeds off by up to 20 nm, starts by up to 30 s: no contact below mean radius 450 nm
2% seeds missing: X 0.7697
crystal/amorphous thickness 0.90: crystal volume fraction 0.7671
5 K hotter, barrier 2.0 eV: speed x 1.153, contact at 434 s
every check passed
```
